# Fixed Electric Displacement and the Double-Well Ferroelectric

**Q.** A periodic cell has no electrodes. What could it mean to hold its electric displacement fixed?

**A.** Picture the crystal as the filling of a capacitor. Gauss's law, applied across the plate, makes the normal component of $D$ equal to the free charge per area on the plate. Fixing $D$ therefore means open circuit with a given free charge; fixing $E$ means a given voltage across a given thickness. The periodic cell represents the interior of the film.

I take an insulating cell of fixed shape and volume $\Omega$, with all macroscopic fields along one symmetry axis, and write

$$D=\varepsilon_0E+P .$$

In Hartree atomic units $\varepsilon_0=1/(4\pi)$, and the same formulas hold in SI units. Let $v$ stand for the ionic coordinates and occupied orbitals, and let $E_{\rm KS}(v)$ be the Kohn–Sham energy evaluated with zero macroscopic field. The field adds its own energy $\Omega\varepsilon_0E^2/2$. With the free charge fixed, no external source does work, so the quantity to minimize is the internal energy. Inserting $E=(D-P)/\varepsilon_0$ gives

$$U(D,v)=E_{\rm KS}(v)+\frac{\Omega}{2\varepsilon_0}\,[D-P(v)]^2 .$$

This is the fixed-displacement functional. With $D'=4\pi D$ and $\varepsilon_0=1/(4\pi)$ the second term is $2\pi\Omega(D-P)^2=(\Omega/8\pi)(D'-4\pi P)^2$, its form in the Gaussian convention.

**Q.** But the polarization of a crystal is defined only modulo a quantum. Is your energy then ambiguous?

**A.** Assigning a charge $e$ to the next cell, a distance $c$ away, changes the dipole per cell by $ec$ and $P$ by $ec/\Omega$, while the bulk is unaltered. The accompanying change is in the bookkeeping of surface charge, so $D$ must be relabelled by the same amount. The difference $D-P$, and with it $E$ and $U$, is unchanged. Below, one continuous branch of $P$ is chosen and kept, and "single valued" refers to that branch.

**Q.** Fixed-field calculations minimize $E_{\rm KS}-\Omega EP$. Your functional is quadratic in $P$. Why should it describe the same states?

**A.** Differentiate $U$ at fixed $D$ with respect to one variable $v_i$. The square gives a factor 2, and $-P$ inside it gives a minus sign:

$$\frac{\partial U}{\partial v_i}=\frac{\partial E_{\rm KS}}{\partial v_i}-\frac{\Omega}{\varepsilon_0}(D-P)\frac{\partial P}{\partial v_i}
=\frac{\partial E_{\rm KS}}{\partial v_i}-\Omega E\,\frac{\partial P}{\partial v_i}.$$

Setting this to zero is the stationarity condition of $E_{\rm KS}-\Omega EP$ at the field $E=(D-P)/\varepsilon_0$. Orthonormality of the orbitals adds the same constraint to both problems. The stationary states coincide.

Their stability need not. A second derivative, again at fixed $D$, gives

$$\frac{\partial^2U}{\partial v_i\partial v_j}=\left[\frac{\partial^2E_{\rm KS}}{\partial v_i\partial v_j}-\Omega E\frac{\partial^2P}{\partial v_i\partial v_j}\right]+\frac{\Omega}{\varepsilon_0}\frac{\partial P}{\partial v_i}\frac{\partial P}{\partial v_j}.$$

The bracket is the fixed-field curvature. The last term is never negative, and it acts along one direction in the space of $v$, the one that changes $P$. A saddle at fixed $E$ with a single unstable direction can thus be a minimum at fixed $D$; a saddle with several cannot.

**Q.** Sharing stationary points does not make two functions Legendre partners.

**A.** No; the derivatives must match as well. Follow a smooth branch of stationary states $v(D)$ and write $U(D)$ for its energy. The implicit change of $v$ drops out because $\partial U/\partial v_i=0$, leaving the explicit dependence:

$$\frac{dU}{dD}=\frac{\Omega}{\varepsilon_0}(D-P)=\Omega E .$$

So $D$ and $\Omega E$ are conjugate. Define $F=U-\Omega ED$ and insert $D=\varepsilon_0E+P$:

$$F=E_{\rm KS}+\frac{\Omega\varepsilon_0E^2}{2}-\Omega E(\varepsilon_0E+P)
=E_{\rm KS}-\Omega EP-\frac{\Omega\varepsilon_0E^2}{2}.$$

This is the fixed-field enthalpy, including a vacuum term that does not affect the state at given $E$. Its differential is

$$dF=\Omega E\,dD-\Omega E\,dD-\Omega D\,dE=-\Omega D\,dE ,$$

so $dF/dE=-\Omega D$.

**Q.** You treated $P$ as an ordinary smooth function. In a crystal it is a Berry phase of the orbitals.

**A.** The argument needs $P$ to be differentiable on the chosen branch, which it is while the determinant of the overlap matrix between occupied orbitals at neighbouring $k$ points stays nonzero (for one band, the overlap itself). A small case shows it at work. Take a chain with sites A at 0 and B at $1/2+u$, site energies $+1$ and $-1$, hoppings $-(1.2-u)$ within the cell and $-(0.8+u)$ between cells, and elastic energy $6u^2$. Each cell holds two electrons and two ions of charge $+1$. The cell length, $\Omega$, $e$ and $\varepsilon_0$ are 1, and eight $k$ points at $2\pi(n+\tfrac12)/8$, $n=0,\dots,7$, are used.

Numerical minimization over orbitals and $u$ at $D=-0.180107$ gives $P=-0.309807$, hence $E=D-P=0.129700$. Finite differences of the minimized energy give $dU/dD=0.129700$. A separate minimization at this $E$ returns the same $P$, and finite differences of its enthalpy give $dF/dE=0.180107=-D$. These digits belong to this mesh (eight points that include $k=0$ give $P=-0.309820$) and to one discretization, in which the electron centre is the Berry phase of the site coefficients plus the mean weight on B times the position of B. Putting that position into the overlaps gives $P=-0.3149$ on the same mesh, and both forms tend to about $-0.3144$ on dense meshes, a shift of 0.005. On dense meshes the state is stationary but need not be a minimum: at $E=0.1297$ it is still a minimum with 64 $k$ points, but with 128 it has eight unstable directions, in the fixed-$D$ curvature as in the fixed-$E$ one. The state at $D=-0.180107$, whose field on that mesh is about 0.134, has ten. The example tests the relations between $U$, $F$, $D$ and $E$, not a converged value.

**Q.** Then can I recover $U(D)$ from a complete set of fixed-field ground states?

**A.** Not in general. If $F(E)$ is the lowest enthalpy at each field on the chosen branch of $P$ (in a crystal such states are at best local minima, and only on $k$ meshes not too dense for the field, since carrying charge across cells lowers the enthalpy without bound), then $F(E)\le U(D)-\Omega ED$ for every $D$, so

$$\max_E\,[F(E)+\Omega ED]\le U(D).$$

The left side is a maximum of straight lines in $D$ and is therefore convex. It is the convex hull of $U$. The hull lies below $U(D)$ where $U$ curves downward and also on the adjoining convex stretches, out to the points of common tangent; all of that part of $U$ is lost. The Legendre relation there holds branch by branch, through stationary states, and not through global minima.

**Q.** That is the region a ferroelectric cares about. What is your model of one?

**A.** Split the polarization as $P=p+p_e$, where $p$ comes from the ions at zero field and $p_e$ is the electronic response to the field. Per volume, the ionic part costs

$$f(p)=-\frac{\alpha}{2}p^2+\frac{\beta}{4}p^4,\qquad \alpha,\beta>0,$$

and the electronic part costs $p_e^2/(2\varepsilon_0\chi)$, with constant $\chi$. The minima of $f$ lie at $\pm p_s$ with $p_s^2=\alpha/\beta$.

At fixed $E$ one minimizes $f+p_e^2/(2\varepsilon_0\chi)-E(p+p_e)$. This gives $p_e=\varepsilon_0\chi E$ and

$$f'(p)=-\alpha p+\beta p^3=E .$$

The turning points of $f'$ satisfy $3\beta p^2=\alpha$, or $p=\pm p_s/\sqrt3$. At $p=-p_s/\sqrt3$ the value is

$$E_c=\frac{p_s}{\sqrt3}\left(\alpha-\frac{\beta p_s^2}{3}\right)=\frac{2\alpha p_s}{3\sqrt3}.$$

For $|E|<E_c$ there are three solutions: two minima and, between them, a maximum along $p$ (a saddle when $p_e$ is counted as well). Fixed field does not determine the state.

**Q.** And fixing $D$ removes the ambiguity for any double well?

**A.** No, there is a condition. First eliminate the electrons. With $g=D-p$, minimize

$$\frac{p_e^2}{2\varepsilon_0\chi}+\frac{(g-p_e)^2}{2\varepsilon_0}$$

over $p_e$. The condition $p_e/\chi=g-p_e$ gives $p_e=\chi g/(1+\chi)$ and $g-p_e=g/(1+\chi)$. The two terms add to

$$\frac{(\chi+1)g^2}{2\varepsilon_0(1+\chi)^2}=\frac{g^2}{2\varepsilon_0(1+\chi)} .$$

With $\varepsilon_\infty=1+\chi$ and $k=1/(\varepsilon_0\varepsilon_\infty)$,

$$\frac{U}{\Omega}=f(p)+\frac{k}{2}(D-p)^2,\qquad E=\frac{g-p_e}{\varepsilon_0}=k(D-p).$$

The derivative with respect to $p$ vanishes when

$$\beta p^3+(k-\alpha)p=kD ,$$

and the curvature is $k-\alpha+3\beta p^2$. If $k>\alpha$ the curvature is positive for every $p$. The left side of the cubic then rises steadily from $-\infty$ to $+\infty$, so each $D$ has one solution, and it is a minimum. At $k=\alpha$ the equation is $\beta p^3=kD$, still with one solution.

If $k<\alpha$, the left side has turning points at $p^2=(\alpha-k)/(3\beta)$, where its magnitude is $\tfrac23(\alpha-k)|p|$. Two minima therefore coexist for

$$k|D|<\frac{2(\alpha-k)^{3/2}}{3\sqrt{3\beta}} .$$

The correct claim is that the homogeneous quartic double well is single valued at every $D$ if and only if $\alpha\le k$. For another smooth well, $f''(p)>-k$ at all $p$ suffices, by the same monotonicity, but the curvature at $p=0$ alone does not decide: $f/k=-0.09p^2-0.75p^4+0.5p^6$, in suitable units of $p$, has $\alpha/k=0.18$ and two minima at some $D$.

**Q.** Can the single solution be written down, or must I solve a cubic each time?

**A.** For $m=k-\alpha>0$ put $p=s\sinh\theta$ and use $4\sinh^3\theta+3\sinh\theta=\sinh3\theta$. The cubic and linear terms combine if $\beta s^3/(ms)=4/3$, so $s=2\sqrt{m/(3\beta)}$. The equation becomes $(ms/3)\sinh3\theta=kD$, and

$$p=2\sqrt{\frac{m}{3\beta}}\,\sinh\!\left[\frac13\,\mathrm{arsinh}\!\left(\frac{3kD}{2m}\sqrt{\frac{3\beta}{m}}\right)\right].$$

**Q.** Does $\alpha\le k$ have a meaning beyond algebra?

**A.** It concerns the longitudinal mode. Let the polar mode have displacement $u$, charge $Z$ and mass $M$, so that $p=Zu/\Omega$. Near $p=0$ the energy per cell at $D=0$ is $\Omega(k-\alpha)p^2/2=Z^2(k-\alpha)u^2/(2\Omega)$, while at $E=0$ it is $-Z^2\alpha u^2/(2\Omega)$. Hence

$$M\omega_{\rm LO}^2=\frac{Z^2(k-\alpha)}{\Omega},\qquad M\omega_{\rm TO}^2=-\frac{Z^2\alpha}{\Omega}.$$

A long-wave longitudinal vibration without free charge has $D=0$; a transverse one, with retardation neglected, has $E=0$. The condition $\alpha<k$ says that the non-polar state is unstable transversely but stable longitudinally. High electronic permittivity weakens $k$ and works against uniqueness.

**Q.** If the state is unique, where has the double well gone?

**A.** Into the shape of $U(D)$. Differentiating the cubic gives $dp/dD=k/(k-\alpha+3\beta p^2)$, so

$$\frac{dE}{dD}=k\left(1-\frac{dp}{dD}\right)=\frac{k(3\beta p^2-\alpha)}{k-\alpha+3\beta p^2}.$$

The slope is negative for $|p|<p_s/\sqrt3$. The curve $E(D)$ is N-shaped, or S-shaped when $D$ is plotted against $E$: one field for each $D$, but three displacements for a weak field. Its turning points lie at $E=\mp E_c$. Since $dU/dD=\Omega E$, the same region is where $U(D)$ is concave. The function is single valued without being convex.

In the limit $k\gg\alpha$, at fixed $D$, $p$ approaches $D$, and $U(D)$ approaches the bare well $\Omega f(D)$.

**Q.** Put in numbers. Is a realistic well shallow enough?

**A.** Take the regime of rutile TiO$_2$ stretched along its polar axis until the A$_{2u}$ mode, titanium moving against oxygen, has become unstable. Rough parameters are $\Omega=0.064$ nm³, $\varepsilon_\infty=8$, $p_s=40$ µC/cm² $=0.40$ C/m² and a well depth $W=40$ meV per cell. Since $f(p_s)=-\alpha p_s^2/4$,

$$\alpha=\frac{4W}{\Omega p_s^2}=2.50\times10^9\ \text{m/F},\qquad
k=\frac1{8\varepsilon_0}=1.41\times10^{10}\ \text{m/F}.$$

The ratio $\alpha/k=0.18$ satisfies the condition. With $p_s$ and $\varepsilon_\infty$ held fixed, uniqueness would fail beyond a depth $\Omega kp_s^2/4=226$ meV per cell.

The coercive field of the homogeneous state is $E_c=2\alpha p_s/(3\sqrt3)=3.85$ MV/cm, or $7.5\times10^{-4}$ atomic units. The explicit solution then gives:

| $D$ (µC/cm²) | $p$ (µC/cm²) | $E$ (MV/cm) | $U$ (meV/cell) |
|---:|---:|---:|---:|
| 0 | 0 | 0 | 0 |
| 10 | 11.9 | −2.72 | −5.7 |
| 20 | 22.7 | −3.85 | −19.6 |
| 30 | 32.0 | −2.88 | −33.7 |
| 40 | 40.0 | 0 | −40.0 |
| 50 | 46.9 | 4.39 | −31.7 |

Between 0 and 40 µC/cm² the ions polarize by more than the imposed $D$, so $E=k(D-p)$ points against $D$. At $D=0$ the slope is $-k\alpha/(k-\alpha)=-0.30$ (MV/cm)/(µC/cm²). The turning point is at $D=20.4$ µC/cm².

At fixed field the system cannot follow the part of this curve with negative slope, $|D|<20.4$ µC/cm², where the states are saddles. When a rising field reaches $E_c$, the state at $p=-p_s/\sqrt3=-23.1$ µC/cm² disappears. The roots of $\beta p^3-\alpha p-E_c=0$ sum to zero and this one is double, so the remaining state is at $2p_s/\sqrt3=46.2$ µC/cm². This is the limit for a homogeneous state. In a larger crystal a reversed slab of width $w$ gains about $2p_sEw$ per area against $2\sigma$ for two walls of energy $\sigma$, so a wide enough slab lowers the energy at any field, and switching through domains can occur below $E_c$.

**Q.** What prevents the crystal from splitting into up and down domains while its average $D$ stays fixed?

**A.** In a primitive cell, periodicity does. In a larger crystal the fixed-$D$ term does not; for walls parallel to the field, what opposes the splitting is the wall energy in $E_{\rm KS}$, whose cost per cell falls as the domains widen. Consider two equal domains with walls parallel to the field, so that both feel the same $E$. Neglecting wall energy,

$$\frac U\Omega=\frac{f(p_1)+f(p_2)}2+\frac k2\left(D-\frac{p_1+p_2}2\right)^2 .$$

At $D=0$, a change with $p_1=-p_2$ leaves the electrostatic term at zero and meets the bare curvature $-\alpha$. The energy falls to that of $p_1=p_s$, $p_2=-p_s$, a gain of 40 meV per cell less the wall cost. This is the one-direction limit seen earlier: fixing the average $D$ stiffens the average polarization but not its modulation across the field. Layers stacked along the field behave differently: they share one $D$, each carries its own term $k(D-p_i)^2/2$, and for $\alpha<k$ they stay homogeneous without any wall energy.

For any $|D|<p_s$, unequal domain fractions can make the average of $p$ equal to $D$. Then $E=0$ and, without wall cost, $U=-40$ meV per cell, which is the convex hull. At $D=20$ µC/cm² the homogeneous state has $-19.6$ meV instead. Uniqueness thus belongs to the homogeneous state.

**Q.** Would a real TiO$_2$ film at room temperature show this S-curve?

**A.** I would not infer that from the model. Unstretched rutile is not ferroelectric, and the well parameters are rough choices, not a first-principles calculation. The field of 3.85 MV/cm is high: it is about twice an assumed breakdown field of 2 MV/cm. Breakdown fields differ widely between oxides, so this shows only that $E_c$ is of the order of breakdown. The model also assumes a homogeneous film. Without wall cost, and between ideal metal plates, domains would replace the negative slope of $-0.30$ by zero. With a gradient energy $G(\partial p/\partial x)^2/2$ across the field, a modulation of period $L$ at $D=0$ has curvature $-\alpha+G(2\pi/L)^2$ and lowers the energy once $L>2\pi\sqrt{G/\alpha}$, where two isolated walls would still cost 48 meV per cell. A design that relies on the homogeneous slope of $-0.30$ therefore needs domains suppressed, leakage small and fields below breakdown. Domains need not remove the negative slope altogether: at fixed period the walls interact, and the slope is $-0.09$ at $L=8\sqrt{G/\alpha}$ and $-0.025$ at $L=10\sqrt{G/\alpha}$. Something must hold that period, such as the width of the cell: in a cell of two periods the array is a saddle, the domains coarsen, and the slope tends to zero (below 0.001 in magnitude at $L=16\sqrt{G/\alpha}$). Stray fields at a dielectric layer between film and plate can also keep the slope of the film itself negative. For rigid walls at a fixed period of 10 nm, a 20 nm film, 1 nm layers of permittivity 10 and a permittivity across the field of 7 to 90, it is $-0.09$ to $-0.04$, while the slope of film and layers together is positive.

**Q.** You have also treated the ions as classical and cold.

**A.** Both matter for a single cell. Take $Z=15e$, roughly two titanium ions of dynamical charge $7.5e$, and the reduced mass $M=38.4$ u of two titanium against four oxygen atoms. The longitudinal wavenumber at $p=0$ is then 681 cm⁻¹. Solving the one-cell Schrödinger equation on a grid at $E=0$ puts the ground level 22.6 meV above the well bottom, with a tunnel splitting of 4.3 meV. If four cells move rigidly together, the splitting drops to about $10^{-4}$ meV. That still means a tunnel flip in about 18 ns, and the four-cell barrier of 160 meV is only about $6k_BT$ at 300 K. Static polar order therefore relies on many cells moving together.

At 300 K, $k_BT=25.9$ meV is also comparable with the depth. Averaging $p$ over the thermally occupied levels of one cell at its own fixed $D$ changes the slope at $D=0$ from $-0.30$ to $-0.24$ (MV/cm)/(µC/cm²), a 21% reduction in magnitude relative to the static value. Nearly all of this is zero-point motion rather than heat. The level spacing at $D=0$ is 86 meV, more than three times $k_BT$, and the ground level alone already gives $-0.245$, a 19.5% reduction, against $-0.241$ at 300 K. This estimate leaves out coupling between cells.

**Q.** And if the cell may stretch along the axis?

**A.** Keep its cross-section fixed, so that fixed $D$ still means fixed plate charge. Keep also the load that holds the crystal stretched, and measure the strain from the non-polar stretched state. For strain $\eta$, stiffness $C$ and electrostriction coefficient $Q$, add $C\eta^2/2-CQ\eta p^2$ to the energy per volume. Minimization gives $\eta=Qp^2$ and an energy $-CQ^2p^4/2$. This lowers $\beta$ by $2CQ^2$ and leaves $\alpha$ alone. With rough oxide-like values $C=480$ GPa and $Q=0.05$ m⁴/C², the gain at the original $p_s$ is 15% of the well depth. The load matters: the same coupling shifts $\alpha$ by $2CQ$ per unit strain, so with these values a contraction of $\alpha/(2CQ)=5.2\%$ would remove the double well. Since unstretched rutile is not ferroelectric, these values imply a stretch above 5.2% and, in linear elasticity, a tensile load above $0.052\,C=25$ GPa, which can be imposed in a calculation but hardly on a sample.

Because $\alpha$ is unchanged, so is the criterion $\alpha\le k$, provided the reduced $\beta$ stays positive and the strain dependence of $k$ and of the volume is neglected. The polarization at the well minimum and $E_c$ both scale as $\beta^{-1/2}$ at fixed $\alpha$, so each rises by a factor $1/\sqrt{1-0.153}=1.09$.
